# Polarisable dipole sheet in a vacuum capacitor: effective gap and voltage shift: a program that tests the result

```python
# RESULT UNDER TEST (Gaussian atomic units)
# A regular sheet of upright point dipoles in a vacuum capacitor obeys
#   V = E0*(D - 4 pi N alpha/(1 + alpha S)) - 4 pi N p0/(1 + alpha S)
# V: potential drop along E0;  E0 = 4 pi * (plate charge per area);
# D: plate distance;  N: dipoles per area;  alpha: normal polarisability;
# p0: fixed normal moment;  S: sum of 1/r^3 over the neighbours.
# beta is the first hyperpolarisability: p = p0 + alpha F + beta F^2/2.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import k0, zeta
from pyscf import gto, scf, mp

pi = np.pi
BOHR = const.physical_constants['Bohr radius'][0]            # m
HARTREE = const.physical_constants['Hartree energy in eV'][0]
FIELD = const.physical_constants['atomic unit of electric field'][0]
ANG = BOHR * 1e10                                          # angstrom per bohr
NM = BOHR * 1e9                                            # nm per bohr

# ---------- lattice sum and potential step, lattice spacing = 1 ----------
dirichlet_beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
S_unit = 4 * zeta(1.5, 1.0) * dirichlet_beta
radius = 500
ix = np.arange(-radius, radius + 1)
rho2 = (ix[:, None]**2 + ix[None, :]**2).astype(float).ravel()
rho2 = rho2[rho2 <= radius**2]
direct_S = np.sum(rho2[rho2 > 0]**-1.5) + 2 * pi / radius
assert abs(direct_S - S_unit) < 1e-4
height = 2.0
half_step = np.sum(height / (rho2 + height**2)**1.5) + 2 * pi * height / radius
assert abs(2 * half_step - 4 * pi) < 2e-3


def image_layer_field(z):
    """Normal field per unit moment of a unit-spacing layer at distance z."""
    m = np.arange(-5, 6)
    G = 2 * pi * np.hypot(m[:, None], m[None, :]).ravel()
    return 2 * pi * np.sum(G * np.exp(-G * z))


# ---------- complete plate problem at fixed voltage ----------
gap, z0 = 3.0, 1.2
m = np.arange(-40, 41)
rho = np.hypot(m[:, None], m[None, :]).ravel()
rho = rho[rho > 0]
S_voltage = 0.0
for n in range(1, 61):
    k = n * pi / gap
    S_voltage += 4 / gap * k**2 * np.cos(k * z0)**2 * np.sum(k0(k * rho))
u = z0 / gap
S_voltage -= (2 * zeta(3, 1.0) + zeta(3, u) + zeta(3, 1 - u)) / (4 * gap**3)
images = (image_layer_field(2 * z0) + image_layer_field(2 * (gap - z0))
          + 2 * image_layer_field(2 * gap))
assert images > 1e-5
assert abs(S_voltage + 4 * pi / gap - (S_unit - images)) < 1e-7

alpha_t, p0_t = 0.05, 0.3


def plate_charge(V):
    p = (p0_t + alpha_t * V / gap) / (1 + alpha_t * S_voltage)
    return (V + 4 * pi * p) / (4 * pi * gap)


cap_direct = plate_charge(1.0) - plate_charge(0.0)
gap_formula = gap - 4 * pi * alpha_t / (1 + alpha_t * S_unit)
assert abs(1 / (4 * pi * cap_direct) - gap_formula) < 1e-5
V_zero_charge = brentq(plate_charge, -50, 50, xtol=1e-13)
assert abs(V_zero_charge + 4 * pi * p0_t / (1 + alpha_t * S_unit)) < 1e-4


# ---------- nonlinear dipoles ----------
def sheet_moment(E0, p0, alpha, beta, S):
    def mismatch(p):
        F = E0 - S * p
        return p - p0 - alpha * F - 0.5 * beta * F**2
    return brentq(mismatch, 0.0, 3 * p0, xtol=1e-15, rtol=1e-14)


par = (0.1, 0.05, -0.4, S_unit)
slope = (sheet_moment(1e-4, *par) - sheet_moment(-1e-4, *par)) / 2e-4
a1 = par[1] + par[2] * (-S_unit * sheet_moment(0.0, *par))
assert abs(slope - a1 / (1 + a1 * S_unit)) < 1e-6
assert abs(slope - par[1] / (1 + par[1] * S_unit)) > 1e-3

# ---------- molecule: finite-field Hartree-Fock ----------
bond = 0.92                                                # angstrom
step = 0.004                                               # field, a.u.


def molecule_response(atoms, basis, correlated=False):
    mol = gto.M(atom=atoms, basis=basis, verbose=0)
    zmat = mol.intor('int1e_r')[2]
    eri = mol.intor('int2e', aosym='s8')
    hcore = scf.hf.get_hcore(mol)
    nuclear = mol.atom_charges() @ mol.atom_coords()[:, 2]
    dip, e_hf, e_mp2 = [], [], []
    for F in (-step, 0.0, step):
        mf = scf.RHF(mol)
        mf._eri = eri
        h_field = hcore + F * zmat
        mf.get_hcore = lambda *args, h=h_field: h
        mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 100
        mf.kernel()
        assert mf.converged
        dip.append(nuclear - np.sum(mf.make_rdm1() * zmat))
        e_hf.append(mf.e_tot - F * nuclear)
        if correlated:
            e_mp2.append(e_hf[-1] + mp.MP2(mf).run().e_corr)
    out = {'p0': dip[1], 'alpha': (dip[2] - dip[0]) / (2 * step),
           'beta': (dip[2] - 2 * dip[1] + dip[0]) / step**2}
    curvature = -(e_hf[2] - 2 * e_hf[1] + e_hf[0]) / step**2
    assert abs(curvature / out['alpha'] - 1) < 0.01
    if correlated:
        out['p0_mp2'] = -(e_mp2[2] - e_mp2[0]) / (2 * step)
        out['alpha_mp2'] = -(e_mp2[2] - 2 * e_mp2[1] + e_mp2[0]) / step**2
    return out, mol


single = f'F 0 0 0; H 0 0 {bond}'
small, _ = molecule_response(single, 'aug-cc-pvdz')
big, mol = molecule_response(single, 'aug-cc-pvtz', correlated=True)
p0, alpha, beta = big['p0'], big['alpha'], big['beta']
assert p0 > 0 and abs(small['alpha'] / alpha - 1) < 0.05

# two upright molecules side by side: local-field law on real electrons
dist = 8.0                                                 # angstrom
pair, _ = molecule_response(
    single + f'; F {dist} 0 0; H {dist} 0 {bond}', 'aug-cc-pvdz')
lone, _ = molecule_response(
    single + f'; ghost-F {dist} 0 0; ghost-H {dist} 0 {bond}', 'aug-cc-pvdz')
S_pair = (ANG / dist)**3
p_pair = sheet_moment(0.0, lone['p0'], lone['alpha'], lone['beta'], S_pair)
a1 = lone['alpha'] - lone['beta'] * S_pair * p_pair
change_quantum = pair['alpha'] / 2 - lone['alpha']
change_full = a1 / (1 + a1 * S_pair) - lone['alpha']
change_linear = lone['alpha'] / (1 + lone['alpha'] * S_pair) - lone['alpha']
assert abs(change_full / change_quantum - 1) < 0.10
assert abs(change_full - change_quantum) < abs(change_linear - change_quantum)

# ---------- worked example ----------
spacing_nm, gap_nm, field_MVcm, temperature = 1.0, 5.0, 1.0, 300.0
a = spacing_nm / NM
D = gap_nm / NM
E0 = field_MVcm * 1e8 / FIELD
N = 1 / a**2
S = S_unit / a**3
kT = const.k * temperature / const.e / HARTREE


def reduction(al):
    return 4 * pi * N * al / (1 + al * S)


def shift(p, al):
    return 4 * pi * N * p / (1 + al * S)


dgap, dV = reduction(alpha), shift(p0, alpha)
V_total = E0 * (D - dgap) - dV
cap0 = const.epsilon_0 / (gap_nm * 1e-9) * 100             # uF/cm2
cap1 = cap0 * D / (D - dgap)

# hyperpolarisability at the operating field
h = 1e-4
dp = (sheet_moment(E0 + h, p0, alpha, beta, S)
      - sheet_moment(E0 - h, p0, alpha, beta, S)) / (2 * h)
dgap_beta = 4 * pi * N * dp

# random filling of one quarter of the sites of a half-spacing lattice
cells, side = 10, 20
im = np.arange(-30, 31)
LX, LY = np.meshgrid(im * cells, im * cells, indexing='ij')
inside = LX**2 + LY**2 <= (30 * cells)**2
LX, LY = LX[inside], LY[inside]
kernel = np.zeros((side, side))
for i in range(side):
    for j in range(side):
        r = np.hypot(i / 2 + LX, j / 2 + LY)
        kernel[i, j] = np.sum(r[r > 0]**-3.0) + 2 * pi / (cells**2 * 30 * cells)
assert abs(kernel[::2, ::2].sum() - S_unit) < 0.01
rng = np.random.default_rng(1)
factors = []
for _ in range(30):
    sites = rng.choice(side * side, cells * cells, replace=False)
    sx, sy = sites // side, sites % side
    K = kernel[(sx[:, None] - sx) % side, (sy[:, None] - sy) % side] / a**3
    factors.append(np.linalg.solve(np.eye(len(sites)) + alpha * K,
                                   np.ones(len(sites))).mean())
disorder = np.mean(factors) * (1 + alpha * S) - 1

# thermal quantum rotor in the potential -W cos(theta)
masses = mol.atom_mass_list() * const.atomic_mass / const.m_e
inertia = masses[0] * masses[1] / masses.sum() * (bond / ANG)**2
B = 1 / (2 * inertia)


def mean_cosine(W):
    energy, cosine, weight = [], [], []
    for mq in range(31):
        l = np.arange(mq, 46)
        off = np.sqrt(((l[:-1] + 1.0)**2 - mq**2)
                      / ((2 * l[:-1] + 1) * (2 * l[:-1] + 3)))
        C = np.diag(off, 1) + np.diag(off, -1)
        e, v = np.linalg.eigh(np.diag(B * l * (l + 1.0)) - W * C)
        energy.append(e)
        cosine.append(np.sum(v * (C @ v), axis=0))
        weight.append(np.full(len(e), 1 if mq == 0 else 2))
    energy, cosine, weight = map(np.concatenate, (energy, cosine, weight))
    boltz = weight * np.exp(-(energy - energy.min()) / kT)
    return np.sum(boltz * cosine) / boltz.sum()


def turning_polarisability(W):
    d = 1e-5
    return p0**2 * (mean_cosine(W + d) - mean_cosine(W - d)) / (2 * d)


alpha_free = turning_polarisability(0.0)
assert abs(alpha_free / (p0**2 / (3 * kT)) - 1) < 0.06
neighbour_energy = S * p0**2 / (1 + alpha * S)
anchor_eV = 1.0
W_anchor = anchor_eV / HARTREE - neighbour_energy
alpha_anchor = turning_polarisability(W_anchor)
cos_anchor = mean_cosine(W_anchor)


# tunnelling: exponent checked by wave matching, then a lowest-barrier bound
def transmission(energy, barrier, width):
    k, q = np.sqrt(2 * energy), np.sqrt(2 * (barrier - energy))
    up, down = np.exp(q * width), np.exp(-q * width)
    M = np.array([[-1, 1, 1, 0], [1j * k, q, -q, 0],
                  [0, up, down, -1], [0, q * up, -q * down, -1j * k]])
    return abs(np.linalg.solve(M, np.array([1, 1j * k, 0, 0]))[3])**2


decay = np.log(transmission(0.2, 0.35, 12.0) / transmission(0.2, 0.35, 15.0))
assert abs(decay / (2 * np.sqrt(2 * 0.15) * 3.0) - 1) < 0.01
work_eV = 4.5
barrier_eV = work_eV - E0 * D * HARTREE - dV * HARTREE
assert barrier_eV > 0
log_T = -2 * np.sqrt(2 * barrier_eV / HARTREE) * D / np.log(10)
image_rel = 2 * image_layer_field(gap_nm / spacing_nm) / S_unit


def show(label, value, unit=''):
    print(f'{label}: {value} {unit}'.rstrip())


show('square-lattice constant S*a^3', f'{S_unit:.4f}')
show('same, direct sum', f'{direct_S:.4f}')
show('plate test, gap from Green function', f'{1/(4*pi*cap_direct):.5f}', 'a')
show('plate test, gap from formula', f'{gap_formula:.5f}', 'a')
show('pair test, distance', f'{dist:.1f}', 'angstrom')
show('pair test, change of alpha, Hartree-Fock',
     f'{change_quantum*ANG**3:.6f}', 'angstrom^3')
show('pair test, local-field law with beta',
     f'{change_full*ANG**3:.6f}', 'angstrom^3')
show('pair test, local-field law without beta',
     f'{change_linear*ANG**3:.6f}', 'angstrom^3')
show('bond length (input)', f'{bond:.2f}', 'angstrom')
show('lattice spacing (input)', f'{spacing_nm:.1f}', 'nm')
show('plate distance (input)', f'{gap_nm:.1f}', 'nm')
show('field E0 (input)', f'{field_MVcm:.1f}', 'MV/cm')
show('temperature (input)', f'{temperature:.0f}', 'K')
show('areal density', f'{1e14/spacing_nm**2:.1e}', 'cm^-2')
show('plate charge', f'{const.epsilon_0*field_MVcm*1e10:.4f}', 'uC/cm2')
show('moment p0, aug-cc-pVTZ', f'{p0*ANG:.4f}', 'e angstrom')
show('alpha, aug-cc-pVTZ', f'{alpha*ANG**3:.4f}', 'angstrom^3')
show('basis shift DZ to TZ, p0', f'{100*(p0/small["p0"]-1):.2f}', '%')
show('basis shift DZ to TZ, alpha', f'{100*(alpha/small["alpha"]-1):.2f}', '%')
show('alpha*S', f'{alpha*S:.5f}')
show('gap reduction', f'{dgap*NM:.5f}', 'nm')
show('gap reduction, converted', f'{dgap*ANG:.4f}', 'angstrom')
show('effective gap', f'{(D-dgap)*NM:.5f}', 'nm')
show('capacitance, empty gap', f'{cap0:.5f}', 'uF/cm2')
show('capacitance, with sheet', f'{cap1:.5f}', 'uF/cm2')
show('capacitance rise', f'{100*(cap1/cap0-1):.3f}', '%')
show('voltage drop of empty gap', f'{E0*D*HARTREE:.4f}', 'V')
show('drop removed by polarisability', f'{1000*E0*dgap*HARTREE:.3f}', 'mV')
show('drop removed by fixed moments', f'{dV*HARTREE:.4f}', 'V')
show('total voltage drop', f'{V_total*HARTREE:.4f}', 'V')
show('MP2 change of p0', f'{100*(big["p0_mp2"]/p0-1):.2f}', '%')
show('MP2 change of alpha', f'{100*(big["alpha_mp2"]/alpha-1):.2f}', '%')
show('gap reduction change by beta', f'{100*(dgap_beta/dgap-1):.3f}', '%')
show('plate images, relative change of S', f'{image_rel:.1e}')
show('random sites, change of both terms', f'{100*disorder:.2f}', '%')
show('moment times neighbour field', f'{1000*neighbour_energy*HARTREE:.2f}',
     'meV')
show('thermal energy kT', f'{1000*kT*HARTREE:.2f}', 'meV')
show('anchoring amplitude (input)', f'{anchor_eV:.1f}', 'eV')
show('anchored, mean cosine of tilt', f'{cos_anchor:.4f}')
show('anchored, turning polarisability', f'{alpha_anchor*ANG**3:.4f}',
     'angstrom^3')
show('free rotor, turning polarisability', f'{alpha_free*ANG**3:.2f}',
     'angstrom^3')
show('free rotor, classical p0^2/(3kT)', f'{p0**2/(3*kT)*ANG**3:.2f}',
     'angstrom^3')
show('free rotor, mean-field gap reduction',
     f'{reduction(alpha+alpha_free)*NM:.4f}', 'nm')
show('work function (rough input)', f'{work_eV:.1f}', 'eV')
show('lowest barrier used in bound', f'{barrier_eV:.3f}', 'eV')
show('log10 of tunnelling exponential', f'{log_T:.1f}')
print('no test failed')
```

Running it gives:

```
square-lattice constant S*a^3: 9.0336
same, direct sum: 9.0336
plate test, gap from Green function: 2.56718 a
plate test, gap from formula: 2.56718 a
pair test, distance: 8.0 angstrom
pair test, change of alpha, Hartree-Fock: -0.001000 angstrom^3
pair test, local-field law with beta: -0.001027 angstrom^3
pair test, local-field law without beta: -0.001352 angstrom^3
bond length (input): 0.92 angstrom
lattice spacing (input): 1.0 nm
plate distance (input): 5.0 nm
field E0 (input): 1.0 MV/cm
temperature (input): 300 K
areal density: 1.0e+14 cm^-2
plate charge: 0.0885 uC/cm2
moment p0, aug-cc-pVTZ: 0.4021 e angstrom
alpha, aug-cc-pVTZ: 0.8513 angstrom^3
basis shift DZ to TZ, p0: -0.30 %
basis shift DZ to TZ, alpha: 2.24 %
alpha*S: 0.00769
gap reduction: 0.01062 nm
gap reduction, converted: 0.1062 angstrom
effective gap: 4.98938 nm
capacitance, empty gap: 0.17708 uF/cm2
capacitance, with sheet: 0.17746 uF/cm2
capacitance rise: 0.213 %
voltage drop of empty gap: 0.5000 V
drop removed by polarisability: 1.062 mV
drop removed by fixed moments: 0.7220 V
total voltage drop: -0.2231 V
MP2 change of p0: -6.32 %
MP2 change of alpha: 10.60 %
gap reduction change by beta: 0.138 %
plate images, relative change of S: 7.9e-13
random sites, change of both terms: -0.74 %
moment times neighbour field: 20.87 meV
thermal energy kT: 25.85 meV
anchoring amplitude (input): 1.0 eV
anchored, mean cosine of tilt: 0.9586
anchored, turning polarisability: 0.0664 angstrom^3
free rotor, turning polarisability: 29.02 angstrom^3
free rotor, classical p0^2/(3kT): 30.02 angstrom^3
free rotor, mean-field gap reduction: 0.2956 nm
work function (rough input): 4.5 eV
lowest barrier used in bound: 3.278 eV
log10 of tunnelling exponential: -40.3
no test failed
```
